**Spin density in the benzene anion, with and without a donor on C1**

In the Hückel model, equal weights of the degenerate orbitals S and A give a spin density of 1/6 per carbon, and an electron-releasing group on C1 puts the unpaired electron in A, which has a node through C1 and C4. Energies are in units of |β|; d is the upward shift of C1, k and e are the coupling and energy of a methyl π-type orbital, p is the thermal population of S, and Q is the McConnell constant. The program asserts that S and A solve the Hückel equations and that the average is 1/6 for several rotated pairs. It asserts that A stays the singly occupied orbital for five donor strengths from 0.01 to 100, and that an acceptor selects S. The shifts caused by a filled and by an empty methyl orbital are compared with diagonalization. The thermal densities are compared with an explicit sum over all occupations by four spin-up and three spin-down electrons. For d = 0.1, |β| = 2.5 eV and 200 K, the output shows a splitting of 0.083 eV, p = 0.0079, and densities of 0.249 on the ortho and meta carbons and 0.003 on the para carbon.

## Numerical verification

```python
"""
Result under test: in the Hueckel benzene anion the degenerate pair S, A that
holds the unpaired electron gives an average spin density of 1/6 per carbon.
An electron-releasing group on C1 raises S and leaves A, which has a node
through C1 and C4, as the singly occupied orbital.

Symbols: energies are in units of |beta| with alpha = 0.
d = upward energy shift of C1; k = coupling of a methyl pi-type orbital to C1;
e = energy of that methyl orbital; p = thermal population of S;
Q = McConnell constant; a = Q * spin density = ring-proton splitting.
Array index 0 is carbon C1, index 3 is carbon C4.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const


def ring_matrix(shift=0.0):
    h = np.zeros((6, 6))
    for j in range(6):
        h[j, (j + 1) % 6] = h[(j + 1) % 6, j] = -1.0
    h[0, 0] = shift
    return h


def ring_with_methyl(coupling, methyl_energy):
    h = np.zeros((7, 7))
    h[:6, :6] = ring_matrix()
    h[0, 6] = h[6, 0] = -coupling
    h[6, 6] = methyl_energy
    return h


def canonical_density(h, electrons, kt):
    """Site density of same-spin electrons, summed over all occupations."""
    energies, orbitals = np.linalg.eigh(h)
    occupations = list(combinations(range(len(h)), electrons))
    totals = np.array([energies[list(c)].sum() for c in occupations])
    weights = np.exp(-(totals - totals.min()) / kt)
    weights /= weights.sum()
    density = np.zeros(len(h))
    for w, c in zip(weights, occupations):
        density += w * (orbitals[:, list(c)] ** 2).sum(axis=1)
    return density


def spin_density(h, kt):
    """Four spin-up and three spin-down electrons."""
    return canonical_density(h, 4, kt) - canonical_density(h, 3, kt)


def symmetric_level_shift(h):
    """Shift from +1 of the level near +1 that has density on C1."""
    energies, orbitals = np.linalg.eigh(h)
    near = np.argsort(abs(energies - 1.0))[:2]
    chosen = max(near, key=lambda n: orbitals[0, n] ** 2)
    return energies[chosen] - 1.0


# Round model parameters
d = 0.1
beta_ev = 2.5
temperature = 200.0
Q = -2.25
k = 0.5
e_filled, e_empty = -2.0, 3.0
kt_ev = const.k * temperature / const.e
kt = kt_ev / beta_ev

# Hand-derived orbitals against the Hueckel matrix
S = np.array([2, -1, -1, 2, -1, -1]) / np.sqrt(12)
A = np.array([0, 1, -1, 0, 1, -1]) / 2
ring = ring_matrix()
energies, orbitals = np.linalg.eigh(ring)
assert np.allclose(energies, np.sort(-2 * np.cos(2 * np.pi * np.arange(6) / 6)))
for orbital in (S, A):
    assert np.allclose(ring @ orbital, orbital)
    assert np.isclose(orbital @ orbital, 1)
assert np.isclose(S @ A, 0)

# The average does not depend on the pair chosen; one real orbital is uneven
pair = orbitals[:, 3:5]
for angle in (0.0, 0.4, 1.1):
    c, s = np.cos(angle), np.sin(angle)
    turned = pair @ np.array([[c, -s], [s, c]])
    assert np.allclose((turned ** 2).mean(axis=1), 1 / 6)
    assert np.ptp(turned[:, 0] ** 2) > 0.1
benzene_density = spin_density(ring, kt)
assert np.allclose(benzene_density, 1 / 6, atol=1e-9)

# Inductive shift: slope 1/3 for S by finite difference
step = 1e-3
slope = (symmetric_level_shift(ring_matrix(step))
         - symmetric_level_shift(ring_matrix(-step))) / (2 * step)
assert abs(slope - 1 / 3) < 1e-5

# A donor of any strength leaves the nodal orbital as number four
for strength in (0.01, 0.1, 1.0, 10.0, 100.0):
    levels, vectors = np.linalg.eigh(ring_matrix(strength))
    assert abs(levels[3] - 1) < 1e-9 and levels[4] > 1 + 1e-4
    assert np.allclose(vectors[:, 3] ** 2, A ** 2, atol=1e-8)
# An acceptor selects the other orbital
acceptor_vectors = np.linalg.eigh(ring_matrix(-d))[1]
assert acceptor_vectors[0, 3] ** 2 > 0.3

# Hyperconjugation with a filled or an empty methyl orbital
filled_formula = k ** 2 / (3 * (1 - e_filled))
empty_formula = k ** 2 / (3 * (1 - e_empty))
h_filled = ring_with_methyl(k, e_filled)
h_empty = ring_with_methyl(k, e_empty)
filled_shift = symmetric_level_shift(h_filled)
empty_shift = symmetric_level_shift(h_empty)
# Tolerance covers the neglected fourth order in k
assert abs(filled_shift / filled_formula - 1) < 0.05
assert abs(empty_shift / empty_formula - 1) < 0.05
assert filled_shift > 0 > empty_shift
# With the filled methyl orbital there are four pairs below the odd electron
filled_somo = np.linalg.eigh(h_filled)[1][:, 4]
empty_somo = np.linalg.eigh(h_empty)[1][:, 3]
assert np.allclose(filled_somo[:6] ** 2, A ** 2, atol=1e-9)
assert empty_somo[0] ** 2 > 0.25

# Thermal mixture: two-level formula against the full canonical sum
split_first = d / 3 * beta_ev
split_diag = symmetric_level_shift(ring_matrix(d)) * beta_ev
p = 1 / (1 + np.exp(split_first / kt_ev))
mixed = (1 - p) * A ** 2 + p * S ** 2
full = spin_density(ring_matrix(d), kt)
# Tolerance covers the neglected change of orbital S with d and the
# second-order part of the splitting
assert np.allclose(mixed, full, atol=2e-4)
assert abs(split_first / split_diag - 1) < 0.02

mhz_per_mt = (abs(const.value("electron g factor"))
              * const.value("Bohr magneton") / const.h * 1e-3 / 1e6)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Ring levels (|beta|):", " ".join(f"{x:.3f}" for x in energies + 0.0))
print("Carbon, S density, A density, average, thermal mixture for shift d")
for j in range(6):
    print(f"C{j + 1} {S[j]**2:.4f} {A[j]**2:.4f} "
          f"{(S[j]**2 + A[j]**2) / 2:.4f} {mixed[j]:.4f}")
show("Benzene density on C1 from canonical sum", benzene_density[0])
show("C1 energy shift d", d, "|beta|", 2)
show("Size of beta", beta_ev, "eV", 2)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kt_ev, "eV", 5)
show("Slope of S level with d, finite difference", slope, "", 5)
show("Splitting, first order", split_first, "eV", 5)
show("Splitting, diagonalization", split_diag, "eV", 5)
show("Population p of S", p, "", 5)
show("C4 density, canonical sum", full[3], "", 5)
show("C4 density, two-level formula", mixed[3], "", 5)
show("Methyl coupling k", k, "|beta|", 2)
show("Filled methyl orbital energy", e_filled, "|beta|", 1)
show("S shift by filled orbital, formula", filled_formula, "|beta|")
show("S shift by filled orbital, diagonalized", filled_shift, "|beta|")
show("Empty methyl orbital energy", e_empty, "|beta|", 1)
show("S shift by empty orbital, formula", empty_formula, "|beta|")
show("S shift by empty orbital, diagonalized", empty_shift, "|beta|")
show("McConnell constant Q", Q, "mT", 2)
show("Benzene anion proton splitting", Q / 6, "mT")
show("Same, magnitude", abs(Q / 6) * mhz_per_mt, "MHz", 2)
show("Pure A, ortho and meta proton splitting", Q * A[1] ** 2, "mT")
show("Same, magnitude", abs(Q * A[1] ** 2) * mhz_per_mt, "MHz", 2)
show("Thermal, ortho and meta proton splitting", Q * mixed[1], "mT")
show("Thermal, para proton splitting", Q * mixed[3], "mT")
print("all good")
```

Output:

```
Ring levels (|beta|): -2.000 -1.000 -1.000 1.000 1.000 2.000
Carbon, S density, A density, average, thermal mixture for shift d
C1 0.3333 0.0000 0.1667 0.0026
C2 0.0833 0.2500 0.1667 0.2487
C3 0.0833 0.2500 0.1667 0.2487
C4 0.3333 0.0000 0.1667 0.0026
C5 0.0833 0.2500 0.1667 0.2487
C6 0.0833 0.2500 0.1667 0.2487
Benzene density on C1 from canonical sum: 0.1667
C1 energy shift d: 0.10 |beta|
Size of beta: 2.50 eV
Temperature: 200 K
Thermal energy kT: 0.01723 eV
Slope of S level with d, finite difference: 0.33333
Splitting, first order: 0.08333 eV
Splitting, diagonalization: 0.08372 eV
Population p of S: 0.00788
C4 density, canonical sum: 0.00260
C4 density, two-level formula: 0.00263
Methyl coupling k: 0.50 |beta|
Filled methyl orbital energy: -2.0 |beta|
S shift by filled orbital, formula: 0.0278 |beta|
S shift by filled orbital, diagonalized: 0.0276 |beta|
Empty methyl orbital energy: 3.0 |beta|
S shift by empty orbital, formula: -0.0417 |beta|
S shift by empty orbital, diagonalized: -0.0405 |beta|
McConnell constant Q: -2.25 mT
Benzene anion proton splitting: -0.3750 mT
Same, magnitude: 10.51 MHz
Pure A, ortho and meta proton splitting: -0.5625 mT
Same, magnitude: 15.76 MHz
Thermal, ortho and meta proton splitting: -0.5595 mT
Thermal, para proton splitting: -0.0059 mT
all good
```
